Dear Marta,

The surface law for fluctuations in a hyperuniform system contains an assumption about your instrument: the observation window has a sharp edge. Below I trace where it enters, soften the edge, and put numbers in for ions frozen into an amorphous oxide.

**What is being counted**

Take point ions of charge z_j = ±1 in units of e, in equal numbers, statistically homogeneous and isotropic, with total number density ρ. Your reading is Z = Σ_j z_j W(r_j), where W is the weight given to position r. Define

W̃(Q) = ∫ W(r) exp(−iQ·r) d³r,
S(Q) = ⟨|Σ_j z_j exp(−iQ·r_j)|²⟩/N.

Homogeneity makes different wave vectors uncorrelated, so

⟨Z²⟩ = ρ (2π)⁻³ ∫ S(Q) |W̃(Q)|² d³Q.

For a sharp sphere of radius R and volume v, W is 1 inside and 0 outside. The same result in real space is

⟨Z²⟩ = ρv [1 + ρ ∫ h(r) α(r;R) d³r].

Here ρh(r) is the mean charge density at distance r from an ion, multiplied by the sign of that ion. The factor α is the overlap volume of two such spheres with centres r apart, divided by v: α = 1 − 3r/(4R) + r³/(16R³) for r < 2R, and zero beyond. Hyperuniformity of the charge means S(0) = 0, or ρ∫h d³r = −1.

**Where the sharp edge enters**

The transform of the sharp sphere is W̃₀ = 4π (sin QR − QR cos QR)/Q³, which gives

⟨Z²⟩ = 8ρ ∫₀^∞ S(Q) (sin QR − QR cos QR)²/Q⁴ dQ.

For QR ≫ 1 the squared bracket averages to Q²R²/2 over an oscillation. The integrand then becomes 4ρR² S(Q)/Q². That slow 1/Q² tail is the signature of the edge.

Let S ~ Q^a at small Q, with S bounded. If a > 1, S/Q² is integrable and

⟨Z²⟩ → 4ρR² ∫₀^∞ S(Q)/Q² dQ,

a surface law. If a = 1, the integral grows as ln R, because the tail form starts at Q of order 1/R. If 0 < a < 1, wave vectors of order 1/R dominate and give R^(3−a). In d dimensions the tail of |W̃₀|² is proportional to R^(d−1)/Q^(d+1), and the three classes become R^(d−1), R^(d−1) ln R and R^(d−a).

**Softening the edge**

Now smear the sphere with a normalised Gaussian of standard deviation s in each direction, with s ≪ R. Along the outward normal z of a nearly flat edge, the weight is W = ½ erfc[z/(s√2)]. Its steepest slope has magnitude 1/(s√(2π)), so you can obtain s from a measured edge profile.

Smearing multiplies |W̃₀|² by exp(−Q²s²). For a > 1 the leading large-R variance changes by

Δ = −4ρR² ∫₀^∞ S(Q) [1 − exp(−Q²s²)]/Q² dQ.

Substitute Q = u/s. As s → 0 at fixed u, S(u/s) tends to 1, its value for point ions at large Q. The remaining integral is ∫₀^∞ [1 − exp(−u²)]/u² du = √π. The first correction is therefore

Δ ≈ −4√π ρR²s.

It is linear in s and contains no detail of the ionic correlations. The exponent of R stays at 2, while the coefficient falls.

**A frozen ionic oxide**

Consider a model oxide glass much larger than the window. Its assumed contents are 10¹⁶ cm⁻³ positive and as many negative ions, all singly charged. They equilibrate at an assumed 1000 K and then freeze in place. The assumed relative permittivity at that temperature is 10.

Let δ_Q be the Fourier amplitude of the ionic charge in units of e, V the volume and ε the permittivity. In a mean-field treatment each mode costs the free energy

½ (|δ_Q|²/V) [k_BT/ρ + e²/(εQ²)],

summed over all Q. The first term is the entropy of independent ions, the second their Coulomb energy. Equipartition gives

S(Q) = Q²/(Q² + κ²), κ² = ρe²/(εk_BT).

So a = 2. The screening length is 1/κ = 48.8 nm. The premise is weak coupling: the length e²/(4πεk_BT) at which two unit charges interact with energy k_BT is 1.67 nm, which is 0.034 of the screening length.

With this S the sharp-edge law is ⟨Z²⟩ = 2πρR²/κ. The soft edge multiplies it by

F = exp(κ²s²) erfc(κs) = 1 − 2κs/√π + …

The linear term agrees with the general correction above.

For an assumed window radius of 500 nm and an assumed edge width s = 5 nm, the results are:

• sharp-edge surface law: ⟨Z²⟩ = 1530
• first correction: Δ = −177, or −11.6 percent
• change from the full factor F: −162, or −10.6 percent

The linear estimate thus overstates the reduction somewhat. Note the lengths involved: s is smaller than ρ^(−1/3) = 36.8 nm, a measure of the ion spacing, yet the variance shifts by more than a twentieth.

**Is this really the edge, and not the finite radius?**

The two can be separated. The model has ρh(r) = −κ² exp(−κr)/(4πr). Inserting this in the real-space formula gives, for a sharp sphere of any radius with X = κR,

⟨Z²⟩ = (2πρ/κ³) [X² − 1 + (X + 1)² exp(−2X)].

At your radius this is 1520, a change of −0.95 percent from the surface law. The complete wave-vector integral with the soft edge, without averaging the oscillations, gives 1360. The difference between these two finite-radius values, −162, is the effect of the edge alone, and it agrees with the value from F to within half a percent.

**When the edge grows with the window**

The surface law above was derived with s fixed as R increases. Suppose instead that s = cR with constant c, as when one profile is magnified to make every window. With Q = k/R,

⟨Z²⟩ = 8ρR³ ∫₀^∞ S(k/R) (sin k − k cos k)² exp(−c²k²)/k⁴ dk.

The Gaussian removes large k, so at large R the small-Q form of S suffices, and ⟨Z²⟩ ~ R^(3−a) for every a > 0. The boundary at a = 1 disappears, and the oxide's variance grows as R instead of R².

For your data this means keeping the edge profile fixed while you vary R if you want to test the surface law. To extract its sharp-edge coefficient, measure s and, while κs is small, add 4√π ρR²s to the measured variance. To determine a itself, scale the profile with the window, keeping s so large throughout that S(Q) has its small-Q form up to several times 1/s (in the oxide, κs ≫ 1), and read the exponent 3 − a.

Jonas